# Ionization ratio of a double acceptor and zinc in germanium: verification in Python

```python
"""Double acceptor as an inverted helium atom.
Result under test: with the trial function exp[-zeta(r1+r2)] the ratio of
first to second ionization energy is 2*(1-5/(16 Z))**2 - 1 = 217/512 at Z=2,
independent of hole mass and permittivity.
Z: core charge number; zeta: screened charge; mu: heavy/light band splitting.
Further estimates: correlation, band degeneracy and a central-cell well.
Effective units: energy gamma-scaled hartree, length gamma-scaled bohr.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar, brentq
from pyscf import gto, scf, fci

HARTREE_MEV = 1000 * const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = 1e9 * const.physical_constants["Bohr radius"][0]
K_MEV = 1000 * const.k / const.e

# Rough inputs for zinc in germanium
level_first, level_second = 33.0, 86.0       # meV
permittivity, mass_heavy, mass_light = 15.4, 0.31, 0.042
split_off = 290.0                            # meV
measured_ratio = level_first / level_second

# ---- Derived formulas of the screened-charge model ----
Z = 2
zeta = Z - 5 / 16
energy_pair = -zeta**2
second = Z**2 / 2
first = -energy_pair - second
ratio = 2 * (1 - 5 / (16 * Z))**2 - 1

# ---- Independent test: energy integrals on a grid, then minimization ----
scaled_grid = np.linspace(1e-9, 40, 20001)


def integrals(decay):
    """Kinetic, 1/r and repulsion integrals of a normalized exponential."""
    r = scaled_grid / decay
    u = 2 * decay**1.5 * r * np.exp(-decay * r)
    slope = np.gradient(u, r, edge_order=2)
    charge = cumulative_trapezoid(u**2, r, initial=0)
    return (0.5 * trapezoid(slope**2, r), trapezoid(u**2 / r, r),
            2 * trapezoid(u**2 * charge / r, r))


def minimum(holes, mass, eps):
    def energy(decay):
        kinetic, inverse_r, repulsion = integrals(decay)
        total = holes * (kinetic / mass - Z * inverse_r / eps)
        return total + (repulsion / eps if holes == 2 else 0)
    unit = mass / eps
    return minimize_scalar(energy, bounds=(0.5 * unit, 3 * unit),
                           method="bounded", options={"xatol": 1e-8})


repulsion_coefficient = integrals(1.0)[2]
assert abs(repulsion_coefficient - 5 / 8) < 1e-5
for mass, eps in ((1.0, 1.0), (0.3, 15.0)):
    one, two = minimum(1, mass, eps), minimum(2, mass, eps)
    assert abs(two.x * eps / mass - zeta) < 1e-3
    assert abs(two.fun * eps**2 / mass - energy_pair) < 1e-4
    assert abs((one.fun - two.fun) / (-one.fun) - ratio) < 1e-4

# ---- Better two-particle energies for the free helium atom ----
atom = gto.M(atom="He 0 0 0", basis="cc-pvqz", verbose=0)
mean_field = scf.RHF(atom)
energy_hf = mean_field.kernel()
energy_ci = fci.FCI(mean_field).kernel()[0]
ratio_hf = (-energy_hf - second) / second
ratio_ci = (-energy_ci - second) / second
assert energy_ci < energy_hf < energy_pair
assert measured_ratio < ratio < ratio_hf < ratio_ci

# ---- Spin-3/2 algebra of the degenerate band ----
m_values = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
     np.diag(m_values)]


def band_operator(direction):
    projection = sum(n * j for n, j in zip(direction, J))
    return projection @ projection - 1.25 * np.eye(4)


point = np.array([0.3, -0.5, 0.7])
radius = np.linalg.norm(point)
operator = band_operator(point / radius)
assert np.allclose(operator @ operator, np.eye(4))
assert np.allclose(sum(band_operator(n) for n in np.eye(3)), 0)
x, y, z = sp.symbols("x y z", real=True)
a_test = 0.8
gaussian = sp.exp(-a_test * (x**2 + y**2 + z**2))
hessian = np.array(sp.hessian(gaussian, (x, y, z)).subs(
    dict(zip((x, y, z), point))).evalf(), dtype=float)
acted = sum(hessian[i, j] * (J[i] @ J[j] - 1.25 * (i == j) * np.eye(4))
            for i in range(3) for j in range(3))
radial_part = 4 * a_test**2 * radius**2 * np.exp(-a_test * radius**2)
assert np.allclose(acted, operator * radial_part)

# ---- Radial Gaussian basis: s-like f(r) and d-like g(r) ----
log_r = np.linspace(np.log(1e-5), np.log(60), 4000)
r = np.exp(log_r)
weight = r**3 * (log_r[1] - log_r[0])
exponents = 0.02 * 2.5**np.arange(18)
a = exponents[:, None]
s_basis = np.exp(-a * r**2)
d_basis = r**2 * s_basis
s_basis /= np.sqrt((s_basis**2 * weight).sum(1))[:, None]
d_basis /= np.sqrt((d_basis**2 * weight).sum(1))[:, None]
n = len(exponents)


def inner(left, right, factor=1.0):
    return (left * (weight * factor)) @ right.T


def blocks(s_block, d_block):
    matrix = np.zeros((2 * n, 2 * n))
    matrix[:n, :n], matrix[n:, n:] = s_block, d_block
    return matrix


def local(potential):
    return blocks(inner(s_basis, s_basis, potential),
                  inner(d_basis, d_basis, potential))


overlap = local(1.0)
s_slope = -2 * a * r * s_basis
d_slope = (2 / r - 2 * a * r) * d_basis
kinetic = 0.5 * blocks(inner(s_slope, s_slope), inner(d_slope, d_slope)
                       + 6 * inner(d_basis, d_basis, 1 / r**2))
coupling = np.zeros_like(kinetic)
coupling[:n, n:] = 0.5 * inner(4 * a**2 * r**2 * s_basis, d_basis)
coupling[n:, :n] = coupling[:n, n:].T
attraction = local(1 / r)


def lowest(matrix):
    values, vectors = eigh(matrix, overlap)
    return values[0], vectors[:, 0]


def density(vector):
    return (vector[:n] @ s_basis)**2 + (vector[n:] @ d_basis)**2


def two_levels(one_hole):
    """First and second ionization energies in spherical mean field."""
    energy_one, vector = lowest(one_hole)
    rho, previous = density(vector), 0.0
    for _ in range(500):
        radial = rho * r**2
        inside = cumulative_trapezoid(radial * r, log_r, initial=0)
        outside = cumulative_trapezoid(radial, log_r, initial=0)
        potential = inside / r + outside[-1] - outside
        orbital, vector = lowest(one_hole + local(potential))
        new_rho = density(vector)
        # total energy of the new orbital, with its own repulsion
        radial = new_rho * r**2
        inside = cumulative_trapezoid(radial * r, log_r, initial=0)
        repulsion = 2 * trapezoid(radial * inside, log_r)
        total = 2 * vector @ one_hole @ vector + repulsion
        change = abs(total - previous)
        mismatch = (abs(new_rho - rho) * weight).sum()
        if change < 1e-8 and mismatch < 1e-6:
            break
        previous = total
        rho = 0.7 * rho + 0.3 * new_rho
    assert change < 1e-7 and mismatch < 1e-5
    return energy_one - total, -energy_one


gamma = (1 / mass_heavy + 1 / mass_light) / 2
mu = (1 / mass_light - 1 / mass_heavy) / (2 * gamma)
unit_mev = HARTREE_MEV / (permittivity**2 * gamma)
unit_nm = BOHR_NM * permittivity * gamma
band_kinetic = kinetic + mu * coupling
relative = eigh(band_kinetic, kinetic, eigvals_only=True)
assert relative[0] > 1 - mu - 1e-6 and relative[-1] < 1 + mu + 1e-6
assert relative[0] < 1 - mu + 0.05
assert abs(lowest(kinetic - attraction)[0] + 0.5) < 1e-4
single = -lowest(band_kinetic - attraction)[0]
simple_first, simple_second = two_levels(kinetic - Z * attraction)
assert abs(simple_first + simple_second + energy_hf) < 1e-3
band_hole = band_kinetic - Z * attraction
band_first, band_second = two_levels(band_hole)
assert abs(band_second / single - Z**2) < 4e-3

# ---- Central-cell well fitted to the measured second level ----
core_results = []
for core_nm in (0.25, 1.0):
    core = core_nm / unit_nm
    well = local(np.exp(-(r / core)**2))
    target = -level_second / unit_mev
    depth = brentq(lambda v: lowest(band_hole - v * well)[0] - target,
                   0, 10 / core**2)
    hole = band_hole - depth * well
    core_first, core_second = two_levels(hole)
    assert abs(core_second * unit_mev - level_second) < 1e-4
    rho = density(lowest(hole)[1])
    mean_radius = (rho * r * weight).sum() * unit_nm
    near = (rho * weight)[r * unit_nm < 0.25].sum()
    core_results.append((core_nm, depth * unit_mev / 1000,
                         core_first * unit_mev, core_first / core_second,
                         mean_radius, near))

calibrated_unit = level_second / second
predicted_first = first * calibrated_unit

print("SCREENED-CHARGE MODEL (effective hartree)")
print(f"repulsion integral / zeta        {repulsion_coefficient:.5f}")
print(f"screened charge zeta             {zeta:.4f}")
print(f"two-hole energy                  {energy_pair:.5f}")
print(f"first ionization energy          {first:.5f}")
print(f"second ionization energy         {second:.5f}")
print(f"ratio first/second               {ratio:.5f}")
print("FREE HELIUM, cc-pVQZ BASIS (hartree)")
print(f"Hartree-Fock energy, ratio       {energy_hf:.5f}, {ratio_hf:.4f}")
print(f"full CI energy, ratio            {energy_ci:.5f}, {ratio_ci:.4f}")
print("ZINC IN GERMANIUM (rough measured levels)")
print(f"first, second level              {level_first:.0f}, "
      f"{level_second:.0f} meV")
print(f"measured ratio                   {measured_ratio:.4f}")
print(f"model ratio / measured ratio     {ratio / measured_ratio:.3f}")
print(f"energy unit set by second level  {calibrated_unit:.1f} meV")
print(f"predicted first level            {predicted_first:.1f} meV")
print(f"prediction minus measurement     "
      f"{predicted_first - level_first:.1f} meV")
print(f"first level from full CI ratio   {ratio_ci * level_second:.1f} meV")
print("DEGENERATE BAND, NO CENTRAL CELL")
print(f"permittivity (rough)             {permittivity:.1f}")
print(f"heavy, light mass (rough)        {mass_heavy:.3f}, "
      f"{mass_light:.3f} electron masses")
print(f"mean inverse mass gamma, mu      {gamma:.2f}, {mu:.3f}")
print(f"energy unit, length unit         {unit_mev:.2f} meV, "
      f"{unit_nm:.2f} nm")
print(f"single-acceptor level            {single * unit_mev:.2f} meV")
print(f"double acceptor first, second    {band_first * unit_mev:.1f}, "
      f"{band_second * unit_mev:.1f} meV")
print(f"mean-field ratio, simple band    {simple_first/simple_second:.4f}")
print(f"mean-field ratio, degenerate     {band_first/band_second:.4f}")
print(f"second level missing from model  "
      f"{level_second - band_second * unit_mev:.1f} meV")
print("CENTRAL-CELL WELL FITTED TO SECOND LEVEL")
for size, depth_ev, level, core_ratio, mean_radius, near in core_results:
    print(f"well range, depth                {size:.2f} nm, {depth_ev:.3f} eV")
    print(f"  first level, ratio             {level:.1f} meV, "
          f"{core_ratio:.4f}")
    print(f"  one-hole mean radius           {mean_radius:.2f} nm")
    print(f"  hole charge within 0.25 nm     {100 * near:.2f} percent")
print("OTHER SCALES")
print(f"thermal energy at 4.2 K, 77 K    {4.2 * K_MEV:.2f}, "
      f"{77 * K_MEV:.2f} meV")
print(f"split-off spacing (rough)        {split_off:.0f} meV")
print(f"second level / split-off spacing {level_second / split_off:.2f}")
print("verified")
```

Output:

```
SCREENED-CHARGE MODEL (effective hartree)
repulsion integral / zeta        0.62500
screened charge zeta             1.6875
two-hole energy                  -2.84766
first ionization energy          0.84766
second ionization energy         2.00000
ratio first/second               0.42383
FREE HELIUM, cc-pVQZ BASIS (hartree)
Hartree-Fock energy, ratio       -2.86151, 0.4308
full CI energy, ratio            -2.90241, 0.4512
ZINC IN GERMANIUM (rough measured levels)
first, second level              33, 86 meV
measured ratio                   0.3837
model ratio / measured ratio     1.105
energy unit set by second level  43.0 meV
predicted first level            36.4 meV
prediction minus measurement     3.4 meV
first level from full CI ratio   38.8 meV
DEGENERATE BAND, NO CENTRAL CELL
permittivity (rough)             15.4
heavy, light mass (rough)        0.310, 0.042 electron masses
mean inverse mass gamma, mu      13.52, 0.761
energy unit, length unit         8.49 meV, 11.02 nm
single-acceptor level            9.45 meV
double acceptor first, second    17.3, 37.8 meV
mean-field ratio, simple band    0.4308
mean-field ratio, degenerate     0.4579
second level missing from model  48.2 meV
CENTRAL-CELL WELL FITTED TO SECOND LEVEL
well range, depth                0.25 nm, 5.993 eV
  first level, ratio             41.0 meV, 0.4767
  one-hole mean radius           1.98 nm
  hole charge within 0.25 nm     2.61 percent
well range, depth                1.00 nm, 0.425 eV
  first level, ratio             46.6 meV, 0.5422
  one-hole mean radius           2.22 nm
  hole charge within 0.25 nm     0.73 percent
OTHER SCALES
thermal energy at 4.2 K, 77 K    0.36, 6.64 meV
split-off spacing (rough)        290 meV
second level / split-off spacing 0.30
verified
```
